\section*{Sampling the polar-optical-phonon scattering angle in a parabolic band}

\section{Result}

An electron in an isotropic parabolic band has energy $E$, measured from the band edge. It absorbs or emits one polar optical phonon and leaves with energy $E'>0$. Let $\theta$ be the angle between its wave vectors $\mathbf k$ before and $\mathbf k'$ after the event, and let $r$ be a random number uniform on $(0,1)$. Then
\begin{equation}
\cos\theta=\frac{1+f-(1+2f)^{r}}{f},\qquad
f=\frac{2\sqrt{EE'}}{(\sqrt E-\sqrt{E'})^{2}}
\label{eq:result}
\end{equation}
draws $\theta$ from the golden-rule distribution. No rejection step or table is needed. The effective mass, the dielectric constants and the temperature do not appear: once the two energies are known, they fix the angular distribution.

\section{Assumptions and coupling}

The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, so a phonon of frequency $\omega$ has energy $\omega$. The assumptions are:
\begin{itemize}
\item the band is $E=k^2/2m$, and the overlap of the cell-periodic Bloch functions is set to one;
\item the longitudinal optical phonon has the same $\omega$ at every wave vector $\mathbf q$, and its field is not screened by other carriers;
\item the golden rule holds with sharp energies, and the final state is empty.
\end{itemize}

The angle depends on how the coupling varies with $q$. Write the interaction of an electron at $\mathbf r$ with the phonons as
\begin{equation}
H_{\rm int}=\sum_{\mathbf q}g_q\left(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+b^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right),
\end{equation}
with $g_q$ real, its phase being absorbed in $b_{\mathbf q}$. To find $g_q$, replace the electron by a static charge cloud $n(\mathbf r)$ with Fourier components $n_{\mathbf q}=\int n(\mathbf r)e^{i\mathbf q\cdot\mathbf r}d^3r$. For each mode, completing the square gives
\begin{align}
&\omega b^\dagger_{\mathbf q}b_{\mathbf q}+g_q(b_{\mathbf q}n_{\mathbf q}+b^\dagger_{\mathbf q}n^*_{\mathbf q})\nonumber\\
&\quad=\omega\Big(b^\dagger_{\mathbf q}+\frac{g_qn_{\mathbf q}}{\omega}\Big)\Big(b_{\mathbf q}+\frac{g_qn^*_{\mathbf q}}{\omega}\Big)-\frac{g_q^2|n_{\mathbf q}|^2}{\omega}.
\end{align}
The first term is a displaced oscillator with an unchanged spectrum. The last term is the energy gained when the lattice relaxes around the charge.

Electrostatics gives the same energy. In a medium of dielectric constant $\varepsilon$ and volume $V$, the cloud has energy $\frac{1}{2V}\sum_{\mathbf q}4\pi|n_{\mathbf q}|^2/(\varepsilon q^2)$. With the ions held fixed, $\varepsilon=\varepsilon_\infty$; after they relax, $\varepsilon=\varepsilon_s$. The energy released is therefore
\begin{equation}
\sum_{\mathbf q}\frac{2\pi\kappa}{Vq^2}|n_{\mathbf q}|^2,\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\end{equation}
The cloud is arbitrary, so the two sums must agree mode by mode:
\begin{equation}
g_q^2=\frac{2\pi\omega\kappa}{Vq^2}.
\label{eq:coupling}
\end{equation}
The factor $1/q^2$ comes from the long range of the Coulomb field, and it is the source of the forward peak.

The phonon operators contribute a factor $\nu$ to the squared matrix element. It is $\nu=N$ for absorption and $\nu=N+1$ for emission, where $N$ is the phonon occupation number. Between plane waves, $e^{\pm i\mathbf q\cdot\mathbf r}$ conserves wave vector, so each $\mathbf k'$ is reached through one phonon, with $q=|\mathbf k-\mathbf k'|$.

\section{From the golden rule to the angular density}

The final energy is $E'=E+\omega$ for absorption and $E'=E-\omega$ for emission, which requires $E>\omega$. The total rate is
\begin{equation}
W=2\pi\sum_{\mathbf k'}\nu g_q^2\,\delta\!\left(\frac{k'^2}{2m}-E'\right).
\end{equation}
The interaction does not flip the spin, so there is no spin factor. Replace the sum by $V/(2\pi)^3\int k'^2dk'\,d\Omega$. Since $d(k'^2/2m)=k'dk'/m$, the radial integral of $k'^2$ times the delta function is $mk'$, with $k'=\sqrt{2mE'}$ from here on. Hence
\begin{equation}
\frac{dW}{d\Omega}=2\pi\,\frac{1}{(2\pi)^3}\,mk'\,\frac{2\pi\omega\kappa\nu}{q^2}
=\frac{\omega\kappa\nu mk'}{2\pi q^2}.
\end{equation}
Nothing here depends on the azimuth $\varphi$ about $\mathbf k$, so $\varphi$ is uniform on $(0,2\pi)$. Integration over it gives, with $\mu=\cos\theta$,
\begin{equation}
\frac{dW}{d\mu}=\frac{\omega\kappa\nu mk'}{k^2+k'^2-2kk'\mu}.
\label{eq:dwdmu}
\end{equation}
The numerator is the same for all angles and drops out on normalization. Inserting $k^2=2mE$ and $k'^2=2mE'$ in the denominator gives
\begin{equation}
q^2=2m(a-b\mu),\quad a=E+E',\quad b=2\sqrt{EE'}.
\label{eq:q2}
\end{equation}
The factor $2m$ also drops out. The probability density in $\mu$ is thus proportional to $1/(a-b\mu)$; the density in $\theta$ has the additional factor $\sin\theta$ from $|d\mu|=\sin\theta\,d\theta$. Because $a-b=(\sqrt E-\sqrt{E'})^2>0$, the denominator never vanishes when the energies differ.

\section{Cumulative probability and its inverse}

Let $R(\theta)$ be the probability that the scattering angle is at most $\theta$. Small angles correspond to $\mu$ near one, so
\begin{equation}
R(\theta)=\frac{\int_{\cos\theta}^{1}d\mu/(a-b\mu)}{\int_{-1}^{1}d\mu/(a-b\mu)}.
\end{equation}
An antiderivative is $-\ln(a-b\mu)/b$. The factors $1/b$ cancel, leaving
\begin{equation}
R(\theta)=\frac{\ln\dfrac{a-b\cos\theta}{a-b}}{\ln\dfrac{a+b}{a-b}}.
\end{equation}
Define $f=b/(a-b)$, which is the $f$ of Eq.~\eqref{eq:result}. Writing $a-b\cos\theta=(a-b)+b(1-\cos\theta)$ and $a+b=(a-b)+2b$ turns this into
\begin{equation}
R(\theta)=\frac{\ln[1+f(1-\cos\theta)]}{\ln(1+2f)}.
\label{eq:cdf}
\end{equation}
$R$ rises steadily from 0 at $\theta=0$ to 1 at $\theta=\pi$. If $r$ is uniform and $\theta$ solves $R(\theta)=r$, the probability that $\theta\le\Theta$ equals the probability that $r\le R(\Theta)$, which is $R(\Theta)$. The solution therefore has the required distribution. Exponentiating Eq.~\eqref{eq:cdf},
\begin{equation}
1+f(1-\cos\theta)=(1+2f)^r,
\label{eq:exp}
\end{equation}
and solving for $\cos\theta$ gives Eq.~\eqref{eq:result}. Here $r=0$ is forward scattering. Since $1-r$ is also uniform, replacing $r$ by $1-r$ gives an equally valid sampler.

Direct integration of the density confirms the inverse. For the pairs $(E,E')=(0.2,0.157)$, $(0.2,0.243)$, $(0.05,0.007)$, $(0.043001,0.000001)$ and $(0.01,0.053)$ eV, and five values of $r$ from 0.03 to 0.97, the integrated probability up to the sampled angle differs from $r$ by at most $1.4\times10^{-15}$.

To complete the event, take unit vectors $\mathbf e_1,\mathbf e_2$ perpendicular to each other and to $\mathbf e_3=\mathbf k/k$, draw $\varphi$ with a second random number, and set
\begin{equation}
\mathbf k'=k'\left[\sin\theta(\cos\varphi\,\mathbf e_1+\sin\varphi\,\mathbf e_2)+\cos\theta\,\mathbf e_3\right].
\end{equation}
The polar axis is the old direction of motion, not the direction of the applied field.

\section{What is uniform}

The smallest and largest phonon wave vectors are $q_{\min}=|k-k'|$ and $q_{\max}=k+k'$. Equation~\eqref{eq:q2} gives $q^2=q_{\min}^2[1+f(1-\cos\theta)]$, and at $\theta=\pi$ this reads $1+2f=(q_{\max}/q_{\min})^2$. With Eq.~\eqref{eq:exp},
\begin{equation}
q=q_{\min}\left(\frac{q_{\max}}{q_{\min}}\right)^{r}.
\label{eq:logq}
\end{equation}
So $\ln q$ is uniform between its limits: every factor of two in $q$ within the allowed range is equally likely. The sampler picks a point on a logarithmic scale of momentum transfer and converts it to an angle.

Three consequences follow. The first is the median angle, at $r=1/2$. There $\sqrt{1+2f}=(\sqrt E+\sqrt{E'})/|\sqrt E-\sqrt{E'}|$. Multiplying the numerator and denominator of Eq.~\eqref{eq:result} by $a-b$, and using $(a-b)\sqrt{1+2f}=|E-E'|$, gives
\begin{equation}
\cos\theta_{1/2}=\frac{E+E'-|E-E'|}{2\sqrt{EE'}}=\sqrt{\frac{E_<}{E_>}},
\label{eq:median}
\end{equation}
where $E_<$ and $E_>$ are the smaller and larger of the two energies. For emission this means $\sin\theta_{1/2}=\sqrt{\omega/E}$, and for absorption $\tan\theta_{1/2}=\sqrt{\omega/E}$.

The second is the mean cosine. Since $\int_0^1(1+2f)^r dr=2f/\ln(1+2f)$,
\begin{equation}
\langle\cos\theta\rangle=\frac{1+f}{f}-\frac{2}{\ln(1+2f)}.
\label{eq:mean}
\end{equation}

The third is the total rate, from integrating Eq.~\eqref{eq:dwdmu} over $\mu$:
\begin{equation}
W=\omega\kappa\nu mk'\,\frac{1}{2kk'}\ln\frac{(k+k')^2}{(k-k')^2}
=\omega\kappa\nu\,\frac mk\ln\frac{k+k'}{|k-k'|}.
\label{eq:rate}
\end{equation}
The same logarithm normalizes the angular density. A Monte Carlo calculation uses $W$ to choose the event and Eq.~\eqref{eq:result} to choose its direction.

\section{Two limits}

\subsection{Emission threshold}

When $E$ exceeds $\omega$ by little, $E'\to0$ and $f\to0$. Expanding $(1+2f)^r=1+2rf-2r(1-r)f^2+\dots$ gives
\begin{equation}
\cos\theta=1-2r+2r(1-r)f+O(f^2).
\end{equation}
The leading term is uniform on $(-1,1)$, which is isotropic scattering. An electron left with almost no momentum has $q\approx k$ whatever its direction, so the factor $1/q^2$ cannot prefer one.

In this limit Eq.~\eqref{eq:result} subtracts nearly equal numbers and divides by a small one. The equivalent form
\begin{equation}
1-\cos\theta=\frac{\operatorname{expm1}[r\operatorname{log1p}(2f)]}{f},
\end{equation}
with $\operatorname{expm1}(x)=e^x-1$ and $\operatorname{log1p}(x)=\ln(1+x)$ evaluated without cancellation, avoids the loss. At $f=10^{-12}$ in double precision, over five values of $r$ from 0.13 to 0.83, the largest error in $\cos\theta$ was $1.8\times10^{-4}$ for the first form and $1.5\times10^{-16}$ for the second.

\subsection{High energy}

Multiplying the numerator and denominator of $f$ by $(\sqrt E+\sqrt{E'})^2=a+b$ gives
\begin{equation}
f=\frac{b(a+b)}{\omega^2}\simeq\frac{8E^2}{\omega^2}\qquad(E\gg\omega).
\label{eq:highf}
\end{equation}
The median angle then shrinks as $\sqrt{\omega/E}$, while Eq.~\eqref{eq:mean} gives $\langle\cos\theta\rangle\simeq1-1/\ln(4E/\omega)$, which approaches one much more slowly. Half of the events crowd into a narrowing cone, but the slowly falling density $1/(a-b\mu)$ keeps a tail at large angles.

If $\omega\to0$ at fixed $E$, then $f\to\infty$ and the logarithm in Eq.~\eqref{eq:rate} diverges. For $E'=E$ the density cannot be normalized and the formula has no meaning; a finite phonon energy, or screening, supplies the missing cutoff at small $q$.

\section{Example: a 0.20 eV electron in InP}

Rough typical values for the central ($\Gamma$) valley of InP are $m=0.08$, $\omega=0.043$ eV, $\varepsilon_\infty=9.6$ and $\varepsilon_s=12.5$. At 300 K, $N=0.234$. Take $E=0.200$ eV and emission, so $E'=0.157$ eV. Then $a=0.357$ eV, $b=2\sqrt{0.200\times0.157}=0.3544$ eV, and Eq.~\eqref{eq:highf} gives
\begin{equation}
f=\frac{0.3544\times0.7114}{0.043^2}=136.4.
\end{equation}
For $r=0.5$, $(1+2f)^{1/2}=16.54$ and
\begin{equation}
\cos\theta=\frac{137.36-16.54}{136.36}=0.886,\qquad\theta=27.6^\circ,
\end{equation}
in agreement with $\sqrt{0.157/0.200}$ from Eq.~\eqref{eq:median}. Absorption leads to $E'=0.243$ eV and $f=210.8$. The sampled angles are:
\begin{center}
\begin{tabular}{ccc}
$r$ & emission & absorption\\
0.10 & $6.0^\circ$ & $5.1^\circ$\\
0.25 & $12.2^\circ$ & $10.5^\circ$\\
0.50 & $27.6^\circ$ & $24.9^\circ$\\
0.75 & $59.1^\circ$ & $55.8^\circ$\\
0.90 & $97.9^\circ$ & $95.2^\circ$
\end{tabular}
\end{center}
A quarter of the emission events turn the electron by less than about $12^\circ$. Yet Eq.~\eqref{eq:cdf} at $90^\circ$ gives $R=\ln(137.4)/\ln(273.7)=0.88$, so about 12\% send it backward. The mean cosine is $1.007-2/5.612=0.651$.

The emission wave vectors run from $q_{\min}=0.0074$ to $q_{\max}=0.1222$ \AA$^{-1}$. The median is their geometric mean, 0.0300 \AA$^{-1}$ (0.300 nm$^{-1}$), as Eq.~\eqref{eq:logq} requires.

The rates are 12.8 ps$^{-1}$ for emission and 2.6 ps$^{-1}$ for absorption. Their ratio, 4.9, is the phonon factor $1.2338/0.2338=5.28$ times the ratio of logarithms, $2.806/3.023=0.928$.

With the same phonon energy, emission from 0.05, 0.10 and 0.20 eV has median angles of $68.0^\circ$, $41.0^\circ$ and $27.6^\circ$, and mean cosines of 0.25, 0.53 and 0.65. The first case, nearest the threshold, is the closest of the three to isotropic, but it still favors forward angles clearly.

The distribution can also be drawn by rejection: choose an isotropic direction and accept it with probability $q_{\min}^2/q^2$. For the 0.20 eV emission event, 30\,546 of 1\,500\,000 trials were accepted, about 2\%. The largest gap between the cumulative distribution of their $\ln q$ and a uniform one was 0.0059, comparable with the statistical scale $1/\sqrt{30\,546}=0.0057$. Equation~\eqref{eq:result} gives an angle from every random number.

\section{What a real InP channel changes}

\subsection{Band shape and overlap}

Let an $s$ state at energy 0 couple to three $p$ states at $-G$ through $iP\mathbf k$, with $G=1.35$ eV the rough gap. Spin-orbit coupling and remote bands are left out. The eigenvalue equation gives $E(E+G)=P^2k^2$, and $P^2=G/2m$ reproduces the band-edge mass, so $k^2=2mE(1+E/G)$. The $p$ part points along $\mathbf k$, and its weight relative to the $s$ part is $P^2k^2/(E+G)^2=E/(E+G)$. After normalization, the squared overlap of the initial and final states is
\begin{equation}
\frac{\left[\sqrt{(E+G)(E'+G)}+\sqrt{EE'}\cos\theta\right]^2}{(2E+G)(2E'+G)}.
\end{equation}
It multiplies the angular density and equals 0.63 for backscattering in the example. The median law depends on $k'^2/k^2$ alone, so the new wave vectors without the overlap would raise the median from $27.6^\circ$ to $29.1^\circ$. The overlap more than reverses this: together they give $26.4^\circ$ and a mean cosine of 0.687. The last digits depend on the band model: with spin-orbit coupling and the free-electron term included at the same mass, the backscattering overlap rises by about 0.03, the median without overlap falls by about $0.3^\circ$ and the mean cosine by about 0.002, while the combined median stays at $26.4^\circ$.

\subsection{Screening}

A static potential energy $u$ in the electron gas induces a density $-(\partial n/\partial\mu_c)u$, with $\mu_c$ the chemical potential. Its own field reduces the applied potential by the factor $1+q_s^2/q^2$, where $q_s^2=(4\pi/\varepsilon_s)\,\partial n/\partial\mu_c$. The weight $1/q^2$ becomes $q^2/(q^2+q_s^2)^2$, which suppresses small-angle events. At $10^{16}$ cm$^{-3}$ the emission median moves to $28.9^\circ$ and the rate falls by 3\%; at $10^{17}$ cm$^{-3}$ the median is about $37^\circ$ and the rate falls by 21\%. These figures show what the static model predicts; they do not give the size or even the sign of the real effect. The plasma energies $\omega_p=\sqrt{4\pi n/\varepsilon_\infty m}$ are 0.004 and 0.013 eV, well below the phonon energy, so at small $q$ the gas cannot follow the phonon field as a static treatment supposes. It responds there like free charges driven above their resonance, and multiplies the field by about $1/(1-\omega_p^2/\omega^2)$, which exceeds one. Events near $q_{\min}$ are then strengthened, not suppressed. This holds only while $q$ times the thermal velocity is small against $\omega$. In the example the enhancement ends near $q\approx0.02$ \AA$^{-1}$, at angles of about $17^\circ$; at larger $q$ the gas screens the field weakly. The static model also uses $\varepsilon_s$ as the background; for the phonon's own field $\varepsilon_\infty$ is the better choice, because the motion of the ions is the phonon itself.

\subsection{The example beside a device}

The chosen density of $10^{16}$ cm$^{-3}$ is roughly that of an InP transferred-electron diode, and the field of 0.01 MV/cm is about its threshold field; a working diode runs at higher fields. The assumption of sharp energies is strained there. The two phonon rates together give the initial state a level width of 0.010 eV, about a quarter of the phonon energy; shifting $E'$ by half this width either way moves the median between $25.8^\circ$ and $29.4^\circ$. The final state has a similar width, and the two add: a shift by half their sum moves the median between about $24^\circ$ and $31^\circ$. Shifts of opposite sign partly cancel in an average over the line. Along the field, the work done in a time $1/\omega$ is 0.014 eV, a third of the phonon energy; it grows in proportion to the field and reaches the phonon energy near 0.03 MV/cm. An empty final state is a good assumption: its occupation at lattice temperature is $4\times10^{-5}$, and in a hotter Maxwellian gas of the same density it stays below $10^{-3}$. The largest $q$ is 0.11 of $2\pi$ divided by the lattice constant, which supports a long-wavelength coupling. The electron lies 0.40 eV below a rough upper-valley energy of 0.6 eV. Such a diode works by heating electrons into those valleys, so a simulation of it needs intervalley scattering and the nonparabolic band as well. For this electron at $10^{16}$ cm$^{-3}$, three corrections were converted to angles: band shape and overlap taken together, static screening, and the level width. The first two move the median by less than two degrees; the level-width shifts stay below two degrees when only the initial width is counted and reach about three and a half degrees when both widths are. The effect of the field during the collision was not converted to an angle. The static-screening shift is not a reliable estimate at this density or at ten times it, because the plasma energy lies below the phonon energy in both cases. A simulation that includes screening should use the response of the gas at the phonon frequency.

The full set of values is in the numerical output that follows.

\section*{Computed values}
\begin{verbatim}
InP, rough typical inputs:
mass 0.08 m_e; LO phonon 0.043 eV; gap 1.35 eV
eps_inf 9.6; eps_static 12.5; kappa 0.02417
upper valley 0.6 eV; lattice 5.87 angstrom
T 300 K; phonon number 0.2338
initial energy E 0.200 eV
k before 0.06480 1/angstrom
emission: E' 0.157 eV, f 136.36, k' 0.05742 1/angstrom
  r 0.10: cos 0.9945, angle 6.02 deg
  r 0.25: cos 0.9775, angle 12.18 deg
  r 0.50: cos 0.8860, angle 27.62 deg
  r 0.75: cos 0.5138, angle 59.08 deg
  r 0.90: cos -0.1379, angle 97.93 deg
  mean cosine 0.6510; rate 12.751 1/ps
absorption: E' 0.243 eV, f 210.77, k' 0.07143 1/angstrom
  r 0.10: cos 0.9961, angle 5.09 deg
  r 0.25: cos 0.9832, angle 10.51 deg
  r 0.50: cos 0.9072, angle 24.88 deg
  r 0.75: cos 0.5626, angle 55.77 deg
  r 0.90: cos -0.0904, angle 95.19 deg
  mean cosine 0.6740; rate 2.603 1/ps
emission q_min 0.00739, q_max 0.12222 1/angstrom
emission median q 0.03005 1/angstrom = 0.3005 1/nm
Emission at other initial energies:
  E 0.05 eV: f 1.91, median 68.03 deg, mean cos 0.2520
  E 0.10 eV: f 25.15, median 40.98 deg, mean cos 0.5319
  E 0.20 eV: f 136.36, median 27.62 deg, mean cos 0.6510
Neglected effects, emission from E:
nonparabolic: median 26.44 deg, mean cos 0.6871
overlap factor at 180 deg 0.6269
n 1e+16 cm^-3: screening q 0.00236 1/angstrom, plasma 0.0042 eV
  static screening: median 28.91 deg, rate factor 0.966
n 1e+17 cm^-3: screening q 0.00726 1/angstrom, plasma 0.0134 eV
  static screening: median 36.55 deg, rate factor 0.793
occupation at n 1e+16 cm^-3: band edge 1.74e-02, E' 4.08e-05
level width from both rates 0.01011 eV
  E' shifted -0.00505 eV: median 29.35 deg
  E' shifted +0.00505 eV: median 25.82 deg
field 0.01 MV/cm: work in time 1/omega 0.0144 eV
E below upper valley by 0.40 eV, below gap energy by 1.15 eV
q_max/(2 pi/lattice) 0.1142
errors: coupling 8.9e-16, cumulative 1.4e-15, rate 3.8e-06
rejection: 30546 accepted, distance from uniform ln q 0.0059
rounding at f=1e-12: plain 1.8e-04, stable 1.5e-16
\end{verbatim}
